\section*{Why the Caroli trace gives a Fermi liquid's zero-temperature linear conductance}

\section*{Question}

Two leads without interactions are joined to a finite region in which electrons repel each other. Without the repulsion, the current follows from the Caroli trace $\mathrm{Tr}[\Gamma_L G^r\Gamma_R G^a]$, the probability of crossing the region at a given energy, summed over the incoming channels. With the repulsion, electrons can exchange energy on the way, and a one-electron crossing probability no longer seems enough. Why does the trace, taken with the fully interacting Green function at the Fermi energy, still give the exact linear conductance at zero temperature, and why does it fail at finite temperature or bias?

\section*{The mechanism}

Repulsion acts on an electron in two ways. It shifts and reshapes the levels through which the electron passes, which the interacting $G^r$ contains. It also lets the electron collide: it gives energy to another electron, lifts that one out of the Fermi sea, and leaves at a different energy. The trace counts electrons that cross without a collision. What the colliding electrons and their partners carry to the leads is missing from it. In the examples below this missing part adds to the trace, but it is not a plain count of extra crossings, and in a region threaded by magnetic flux it can be negative.

A collision needs free final states. At zero temperature and bias $V$, an electron has an excess energy of order $eV$ to share, so the number of possible collisions is of order $V^2$. The missing current is then of order $V^3$ and does not affect the slope of the current at $V=0$. At finite temperature, thermal energy opens final states even for infinitesimal bias, and the slope itself changes.

\section*{The current through one contact}

Let $c_k$ belong to the left lead and $d_i$ to the region, with coupling $\sum_{ki}(V_{ki}c_k^\dagger d_i+\text{h.c.})$. Spin symmetry holds, so I count one spin and double at the end. Since $[c_k^\dagger d_i,N_L]=-c_k^\dagger d_i$, the electron flow out of the left lead is
\begin{equation}
-\frac{d\langle N_L\rangle}{dt}=\frac{i}{\hbar}\sum_{ki}\left(V_{ki}\langle c_k^\dagger d_i\rangle-\text{c.c.}\right)
=-\frac{2}{\hbar}\,\mathrm{Im}\sum_{ki}V_{ki}\langle c_k^\dagger d_i\rangle .
\end{equation}
In the steady state $\langle c_k^\dagger d_i\rangle=-i\int\frac{d\varepsilon}{2\pi}G^<_{ik}$. The lead is noninteracting, so its operators can be eliminated:
\begin{equation}
G^<_{ik}=\sum_j V_{kj}^*\left(G^r_{ij}g_k^<+G^<_{ij}g_k^a\right).
\end{equation}
The sum over $k$ produces the lead self-energies $\Sigma_L^<=if_L\Gamma_L$ and $\Sigma_L^a=\Lambda_L+\tfrac i2\Gamma_L$, where $f_L$ is the Fermi function of the lead. With $e>0$ and the current counted in the direction of electron flow,
\begin{equation}
I_L=\frac eh\int d\varepsilon\;2\,\mathrm{Re}\,\mathrm{Tr}\left[G^r\Sigma_L^<+G^<\Sigma_L^a\right].
\end{equation}
Define the positive matrices $n=-iG^<$ (filled) and $p=iG^>$ (empty), with $A=n+p=i(G^r-G^a)$. The first term gives $2\,\mathrm{Re}\,(i f_L\mathrm{Tr}\,\Gamma_LG^r)=f_L\mathrm{Tr}\,\Gamma_LA$. In the second, $\mathrm{Tr}\,n\Lambda_L$ is real, so its product with $i$ drops out and $-\mathrm{Tr}\,\Gamma_Ln$ remains. The result is the Meir--Wingreen current
\begin{equation}
I_L=\frac eh\int d\varepsilon\;\mathrm{Tr}\,\Gamma_L\left[f_LA-n\right].
\label{mw}
\end{equation}

\section*{Separating the collisions}

Let $S^{in}$ and $S^{out}$ be the rates, in energy units, at which collisions put electrons into and take them out of the states of the region, and let $\gamma=S^{in}+S^{out}=i(\Sigma^r-\Sigma^a)$, where $\Sigma$ is the interaction self-energy. If every state of the region can decay into the leads, the steady state has no memory of its preparation, and
\begin{equation}
n=G^r\left(f_L\Gamma_L+f_R\Gamma_R+S^{in}\right)G^a .
\end{equation}
For $A$, write $G^r-G^a=G^r[(G^a)^{-1}-(G^r)^{-1}]G^a$. The bracket is the total retarded minus advanced self-energy, $-i(\Gamma_L+\Gamma_R+\gamma)$, so
\begin{equation}
A=G^r\left(\Gamma_L+\Gamma_R+\gamma\right)G^a .
\end{equation}
In $f_LA-n$ the $\Gamma_L$ terms cancel, the $\Gamma_R$ terms leave $(f_L-f_R)\Gamma_R$, and the collision terms leave $f_L(S^{in}+S^{out})-S^{in}$. Hence
\begin{align}
I_L&=\frac eh\int d\varepsilon\left\{(f_L-f_R)\,\mathrm{Tr}[\Gamma_LG^r\Gamma_RG^a]+\mathrm{Tr}[\Gamma_LG^rBG^a]\right\},
\label{split}\\
B&=f_LS^{out}-(1-f_L)S^{in}.
\end{align}
No limit has been taken yet. The first term is the Caroli current, the second the collision current. In equilibrium $S^{in}=f\gamma$ and $S^{out}=(1-f)\gamma$, so $B=0$. If the self-energy is static, as in Hartree--Fock theory, both rates vanish and the trace holds at any temperature and bias, provided $G^r$ is the self-consistent one for that state.

\section*{Zero temperature: why the second term drops out}

Set $\mu_L-\mu_R=eV>0$ at $T=0$. To leading order, filled states lie below $\mu_L$ and empty states above $\mu_R$. In the simplest collision, electrons at $\varepsilon_1$ and $\varepsilon_2$ go to $\varepsilon$ and $\varepsilon_3=\varepsilon_1+\varepsilon_2-\varepsilon$.

The part $(1-f_L)S^{in}$ needs $\varepsilon>\mu_L$. With $a=\mu_L-\varepsilon_1\ge0$ and $b=\mu_L-\varepsilon_2\ge0$, the condition $\varepsilon_3\ge\mu_R$ reads
\begin{equation}
a+b\le x,\qquad x=\mu_L+eV-\varepsilon .
\end{equation}
The allowed triangle has area $x^2/2$, and $x$ runs from $0$ to $eV$.

The part $f_LS^{out}$ needs $\varepsilon<\mu_L$. An electron at $\varepsilon$ and a partner below $\mu_L$ go to two states above $\mu_R$. Measured from $\mu_R$, the two final energies add up to at most $y=\varepsilon-\mu_R+eV$. The area is $y^2/2$, and $y$ runs from $0$ to $2eV$. The available phase space, integrated over $\varepsilon$, is therefore at most
\begin{equation}
\int_0^{eV}\frac{x^2}{2}dx+\int_0^{2eV}\frac{y^2}{2}dy=\frac{(eV)^3}{6}+\frac{4(eV)^3}{3}=\frac32(eV)^3 .
\end{equation}
The collision current is $O(V^3)$. The occupation that collisions create at each energy above $\mu_L$, and the holes they leave below $\mu_R$, are themselves of order $V^2$, so feeding them back adds higher powers.

This count does not rest on weak repulsion. In a Fermi liquid the bare $U$ is replaced by a full scattering amplitude that stays finite at the Fermi energy, and each further electron--hole pair adds two more restricted energies. That finiteness, together with a nondegenerate ground state, is what the name Fermi liquid supplies here.

In the first term of (\ref{split}) the window $f_L-f_R$ has width $eV$. The bias also changes $G^r$, by an amount of order $V$, but inside the window this contributes only at order $V^2$. With both spins,
\begin{equation}
G=\left.\frac{dI}{dV}\right|_{V=0}=\frac{2e^2}{h}\,\mathrm{Tr}\left[\Gamma_LG^r(E_F)\Gamma_RG^a(E_F)\right],\qquad T=0 ,
\label{result}
\end{equation}
with the interacting equilibrium functions. The repulsion has not disappeared: $\gamma(E_F)=0$, but the Hermitian part of $\Sigma(E_F)$ remains and shifts levels and hopping.

\section*{Finite temperature: the size of the failure}

Consider one site with local density of states $\rho$ per spin, constant over a few $k_BT$, and energies measured from $E_F$. At second order in $U$ the golden rule gives $\gamma(\varepsilon)=2\pi U^2\rho^3J(\varepsilon)$, where $J$ is the thermal phase space for scattering in plus scattering out. Let $\omega=\varepsilon_1-\varepsilon$ be the energy passed to the partner, and $N(\omega)=1/(e^{\omega/k_BT}-1)$. The partner's integral follows from
\begin{equation}
\int dy\,f(y)[1-f(y+\omega)]=[1+N(\omega)]\int dy\,[f(y)-f(y+\omega)]=\omega[1+N(\omega)] ,
\end{equation}
and the reverse process gives $\omega N(\omega)$. Weighting these with $f(\varepsilon_1)$ and $1-f(\varepsilon_1)$ and adding,
\begin{equation}
J(\varepsilon)=\int d\omega\;\omega\left[N(\omega)+f(\omega+\varepsilon)\right].
\end{equation}
At $\varepsilon=0$ the bracket is $1/\sinh(\omega/k_BT)$, and $\int dx\,x/\sinh x=\pi^2/2$ gives $J(0)=\pi^2(k_BT)^2/2$. Further, $dJ/d\varepsilon=\int d\omega\,\omega f'(\omega+\varepsilon)=\varepsilon$, because $-f'$ has unit area and is centred at $\omega=-\varepsilon$. Therefore
\begin{equation}
\gamma(\varepsilon)=\pi U^2\rho^3\left[\varepsilon^2+(\pi k_BT)^2\right].
\label{rate}
\end{equation}

A small bias $eV\ll k_BT$ changes the occupations by about $eV/k_BT$ within a few $k_BT$ of $E_F$. The two free collision energies supply $(k_BT)^2$, and the integral over $\varepsilon$ supplies one more $k_BT$. The collision current is thus of order $V(k_BT)^2$: linear in $V$, with a coefficient that vanishes as $T^2$. For this reason the result (\ref{result}) is also reached by taking $V\to0$ first and $T\to0$ afterwards.

For a single level the missing part can be found in closed form. Here $\Gamma_L$ and $\Gamma_R$ are numbers; let $\Gamma=\Gamma_L+\Gamma_R$. Current conservation, $I_R=-I_L$, allows $I_L=(\Gamma_RI_L-\Gamma_LI_R)/\Gamma$. Inserting (\ref{mw}) and its counterpart for the right contact, $n$ cancels:
\begin{equation}
I_L=\frac eh\int d\varepsilon\,(f_L-f_R)\frac{\Gamma_L\Gamma_R}{\Gamma}A,\qquad A=|G^r|^2(\Gamma+\gamma).
\end{equation}
The trace contains $\Gamma_L\Gamma_R|G^r|^2$ instead, too small by the factor $1+\gamma/\Gamma$. In linear response this is averaged with weight $-f'$, for which $\langle\varepsilon^2\rangle=\pi^2(k_BT)^2/3$. To leading order in $T$, (\ref{rate}) then gives
\begin{equation}
\frac{G-G_{\rm trace}}{G_{\rm trace}}=\frac{\langle\gamma\rangle}{\Gamma}=\frac43\,\frac{\gamma(E_F)}{\Gamma}.
\label{onelevel}
\end{equation}

\section*{When it fails even at zero temperature}

Let a spinless level feel a nearby charge that cannot move. Measured from $E_F$, the level sits at $-U/2$ without the charge and at $+U/2$ with it. Let the total energies of the two cases be equal, so that each has weight one half. For either position the electrons are free and the trace is correct, so the true conductance, in units of $e^2/h$, is
\begin{equation}
\frac{\Gamma_L\Gamma_R}{(U/2)^2+(\Gamma/2)^2}=\frac{4\Gamma_L\Gamma_R}{\Gamma^2+U^2}.
\end{equation}
The exact Green function of the level is the average of the two,
\begin{equation}
G^r(E_F)=\frac12\left[\frac1{-U/2+i\Gamma/2}+\frac1{U/2+i\Gamma/2}\right]=\frac{-2i\Gamma}{\Gamma^2+U^2}.
\end{equation}
Its trace, $4\Gamma_L\Gamma_R\Gamma^2/(\Gamma^2+U^2)^2$, is only the fraction $\Gamma^2/(\Gamma^2+U^2)$ of the true value. From $1/G^r=i\Gamma/2-\Sigma^r$ one finds $\Sigma^r=-iU^2/(2\Gamma)$, hence $\gamma(E_F)=U^2/\Gamma\neq0$. The degenerate ground state has broken the Fermi-liquid condition. For $U=\Gamma=0.6$~meV, $\Gamma_L=0.4$~meV and $\Gamma_R=0.2$~meV, the true value is $0.444$ and the trace gives $0.222$.

\section*{Numbers for a double dot}

Two sites in series each touch their own lead, with $\Gamma_L=0.8$~meV, $\Gamma_R=0.6$~meV, hopping $0.2$~meV, bare levels $-0.5$ and $-0.2$~meV, and on-site repulsion $U=0.8$~meV. The trace is $\Gamma_L\Gamma_R|G^r_{12}|^2$. The self-energy is taken to second order in $U$, self-consistently and with current conserved. This is an approximation to the repulsion, but one that contains collisions, so the two sides of (\ref{result}) can be computed separately within it. Conductances below are in units of $2e^2/h$.

The Meir--Wingreen current at a bias of $1~\mu$V gives $0.69403$, $0.69307$ and $0.69172$ at $0.06$, $0.09$ and $0.12$~K. Continued to $T=0$ as a series in $T^2$, these values give $0.694807$. The trace at $E_F$, from separate equilibrium solutions and continued in the same way, gives $0.694808$. The finite energy grid leaves an error of about $0.00005$ in these conductances, nearly the same on both sides, so their agreement is closer than the accuracy of either value. The common value corresponds to $53.8~\mu$S.

The Hartree--Fock Green function in the same trace gives $0.667$ at $0.06$~K, $4\%$ below the interacting value. Collision broadening cannot explain this difference: the widths $\gamma_{ii}(E_F)$ are then about $0.1$ and $0.2~\mu$eV, against contact widths of hundreds of $\mu$eV. The difference comes from the Hermitian part of the self-energy, including the changed occupations. For the second site, with $\rho=0.7279$/meV and $k_BT=0.00517$~meV, (\ref{rate}) gives
\begin{equation}
\gamma_{22}(E_F)=\pi(0.8)^2(0.7279)^3(\pi\times0.00517)^2~\text{meV}=0.205~\mu\text{eV},
\end{equation}
in agreement with the computed width.

The thermally averaged trace misses $0.000336$ at $0.06$~K and $0.001338$ at $0.12$~K. The ratio is $3.98$ for a doubled temperature, close to the $4$ of a $T^2$ law. At $1$~K the full conductance within this approximation is $0.555$ and the trace gives $0.505$, so $9\%$ of the full value is missing. Scaling the $0.12$~K value by $T^2$ would predict $0.093$ missing instead of $0.050$: at $1$~K the leading law no longer holds.

At finite bias the temperature is held at $0.06$~K, and $I/V$ is averaged over both signs of $V$. The collision part is $0.000338$ in the linear limit, $0.000669$ at $30~\mu$V and $0.001666$ at $60~\mu$V. (The $0.000336$ above is the current at $1~\mu$V, divided by the bias, minus an equilibrium trace; the small bias lowers that difference by about $0.0000014$.) The parts added by the bias are $0.000331$ and $0.001328$, again in a ratio close to $4$, as a current of order $V^3$ requires. At $200~\mu$V collisions carry $2.3\%$ of the current.

For the single level, with the widths of the previous section, $U=0.6$~meV, spin restored and half filling, the missing part at $0.06$~K, divided by the trace value, is $0.000785$, and the right-hand side of (\ref{onelevel}) is also $0.000785$. At $0.12$~K the two are $0.00303$ and $0.00306$. All four numbers use the second-order self-energy; the exact collision rate of this level at low temperature is about $17\%$ higher.

\section*{Beside a real device}

Level and hopping energies of tenths of a meV are roughly those of gated GaAs dots, here with very wide-open contacts. In one-dimensional estimates for a $100$~nm dot, widths of $0.6$ to $0.8$~meV need a nearly transparent barrier: about $97$ to $99\%$ transmission from the round-trip escape rate of the lowest orbital, and $99\%$ or more from the resonance of a box closed by a thin barrier. The lowest orbital then hardly survives as a separate level. Real dots depart from the model in having a stronger on-site repulsion, several orbitals and a repulsion between the dots. For a dot size and distance of $100$~nm, the unscreened repulsion of two electrons in the lowest orbital of one dot is about $5$~meV, several times the $U$ used, and that between the dots, taken as point charges, is about $1.1$~meV. Nearby gates reduce both by amounts not computed here. The mean orbital spacing at high energy is about $0.7$~meV, but the gap above the lowest orbital is larger: in a hard-walled square dot of side $L=100$~nm it is $3\pi^2\hbar^2/(2mL^2)\approx1.7$~meV, two to three times the contact widths. With the bare levels held fixed, either repulsion could change the conductance by a sizeable part of itself; the effect of the higher orbitals is not estimated here. The lead Fermi energy, about $11$~meV at $3\times10^{11}$~cm$^{-2}$, makes the assumed infinite band a milder simplification. The expansion parameter $2U/(\pi\Gamma_R)=0.85$ is not small, so higher orders in $U$ may matter too. The value $0.69$ therefore belongs to the model and does not predict a device. Relation (\ref{result}) survives these changes as long as the interactions stay inside the region and the ground state remains a nondegenerate Fermi liquid. The temperature and bias up to which it is useful do depend on them, through the collision rate. For a single half-filled level with $\Gamma=0.8$~meV, the leading $T^2$ law with the exact collision rate puts the missing part at a tenth of the trace value near $0.8$~K for $U=0.8$~meV, but already near $0.015$~K for the unscreened $5$~meV. These temperatures mark a scale only, since the leading law is stretched beyond its range there: for $U=0.8$~meV the second-order self-energy gives a missing part of about $0.05$ at $0.8$~K, against $0.08$ from its own $T^2$ law, and reaches a tenth only near $1.3$ to $1.7$~K. The full set of conductances is in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
DOUBLE DOT (conductances G in 2e^2/h unless stated)
U = 0.8 meV, hopping = 0.2 meV, levels = (-0.5, -0.2) meV
Gamma_L = 0.8 meV, Gamma_R = 0.6 meV
linear-response bias = 1.0 uV
occupation per spin at 0.06 K: site 1 0.5443, site 2 0.4075
T = 0.06 K, kT = 0.00517 meV: Meir-Wingreen G 0.694033, trace G 0.693697
   missing G 0.000336 = 0.048 % of G; trace at E_F 0.694266
T = 0.09 K, kT = 0.00776 meV: Meir-Wingreen G 0.693067, trace G 0.692312
   missing G 0.000755 = 0.109 % of G; trace at E_F 0.693590
T = 0.12 K, kT = 0.01034 meV: Meir-Wingreen G 0.691719, trace G 0.690380
   missing G 0.001338 = 0.193 % of G; trace at E_F 0.692647
T = 1.00 K, kT = 0.08617 meV: Meir-Wingreen G 0.555161, trace G 0.505327
   missing G 0.049833 = 8.976 % of G; trace at E_F 0.592592
T -> 0 Meir-Wingreen G = 0.694807
T -> 0 trace at E_F   = 0.694808
difference of the two = -8.6e-07
T -> 0 conductance = 53.834 uS (2e^2/h = 77.481 uS)
trace with Hartree-Fock G^r at 0.06 K = 0.667176
power of T in missing G = 1.994
site 1, 0.06 K: rho(E_F) 0.5876 /meV, collision width 0.1080 ueV, leading law 0.1077 ueV
   width/law at 0.06, 0.09, 0.12 K: 1.0030, 1.0029, 1.0039; T -> 0: 1.0035
site 2, 0.06 K: rho(E_F) 0.7279 /meV, collision width 0.2046 ueV, leading law 0.2046 ueV
   width/law at 0.06, 0.09, 0.12 K: 1.0004, 0.9995, 0.9986; T -> 0: 1.0012
FINITE BIAS at 0.06 K (I/V, part even in V)
linear limit: collision part 0.000338
V = 30 uV: I/V 0.692803, trace part 0.692134, collision part 0.000669 = 0.097 %
V = 60 uV: I/V 0.689147, trace part 0.687482, collision part 0.001666 = 0.242 %
V = 200 uV: I/V 0.645213, trace part 0.630614, collision part 0.014599 = 2.263 %
power of V in added collision part = 2.003
ONE LEVEL: U = 0.6 meV, Gamma_L = 0.4 meV, Gamma_R = 0.2 meV
T = 0.06 K: Meir-Wingreen G 0.886961, from spectral function 0.886964
   missing/trace 0.000785, 4/3 gamma/Gamma 0.000785
T = 0.12 K: Meir-Wingreen G 0.881453, from spectral function 0.881455
   missing/trace 0.003033, 4/3 gamma/Gamma 0.003063
ratio of the last two for T -> 0 = 1.0024
FROZEN CHARGE, same U and Gammas, T = 0 (spinless, G in e^2/h)
true G 0.444444, trace G 0.222222, ratio 0.5000
collision width at E_F = 0.6000 meV
NEGLECTED EFFECTS, rough GaAs values
mass 0.067 m_e, permittivity 12.9, dot size and distance 100 nm, density 3e+11 /cm2
orbital level spacing = 0.71 meV
unscreened interdot repulsion = 1.12 meV
lead Fermi energy (band taken as infinite) = 10.7 meV
expansion parameter 2U/(pi Gamma_R) = 0.85, cubed = 0.61
\end{verbatim}
